# Counting the isotope lines of interstitial oxygen in natural germanium: verification in Python

```python
"""Isotope lines of the antisymmetric Ge-O-Ge stretch in natural germanium.

Result under test: five isotopes give 15 unordered neighbour pairs; if the
wavenumber depends only on the average neighbour mass these give 11 lines.
Exchange symmetry makes that premise true to first order in mass differences;
the second-order splitting is computed and compared with the line spacing.

Symbols: m1, m2 neighbour masses (u); M their average; delta half their
difference; M_O oxygen mass (u); theta Ge-O-Ge angle (rad); k bond spring
constant (N/m); nu wavenumber (1/cm).
Cartesian force-constant matrices provide the independent frequencies.
"""
from itertools import combinations_with_replacement
import numpy as np
from scipy import constants as const
from pyscf.data import elements

ISOTOPES = [70, 72, 73, 74, 76]
ABUNDANCE = dict(zip(ISOTOPES, [0.205, 0.274, 0.078, 0.365, 0.078]))
ATOMIC_MASS = dict(zip(ISOTOPES, [69.924, 71.922, 72.923, 73.921, 75.921]))
M_O = 16.0
NU_REF = 860.0        # rough stretching wavenumber, 1/cm
NU_HOST = 300.0       # rough top host phonon wavenumber, 1/cm
BOND_NM = 0.175       # rough Ge-O bond length, nm
THETA = np.radians(140.0)
U = const.atomic_mass
TO_OMEGA = 2 * np.pi * const.c * 100
MEAN_MASS = sum(a * p for a, p in ABUNDANCE.items())


def bracket(mass, theta):
    return 1 / mass + (1 - np.cos(theta)) / M_O


def spring_constant(theta):
    return (TO_OMEGA * NU_REF) ** 2 * U / bracket(MEAN_MASS, theta)


def nu_formula(m1, m2, theta):
    g = (1 / m1 + 1 / m2) / 2
    d = (1 / m1 - 1 / m2) / 2
    s = 1 / M_O + g + np.sqrt((np.cos(theta) / M_O) ** 2 + d ** 2)
    return np.sqrt(spring_constant(theta) * s / U) / TO_OMEGA


def slope_formula(mass, theta):
    nu = nu_formula(mass, mass, theta)
    return -nu / (2 * mass ** 2 * bracket(mass, theta))


def split_formula(mass, delta, theta):
    nu = nu_formula(mass, mass, theta)
    factor = 1 + M_O / (2 * mass * abs(np.cos(theta)))
    return nu * delta ** 2 / (2 * bracket(mass, theta) * mass ** 3) * factor


def add_bond(matrix, i, j, direction, k):
    block = k * np.outer(direction, direction)
    a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
    matrix[a, a] += block
    matrix[b, b] += block
    matrix[a, b] -= block
    matrix[b, a] -= block


def top_wavenumber(matrix, masses):
    root = np.sqrt(np.repeat(np.array(masses, float) * U, 3))
    return np.sqrt(np.linalg.eigvalsh(matrix / np.outer(root, root))[-1]) / TO_OMEGA


def unit_matrix(theta, n_atoms=3, ratio=1.0):
    """Atoms 0 and 1 are Ge, atom 2 is O; ratio = first spring / second."""
    matrix = np.zeros((3 * n_atoms, 3 * n_atoms))
    k = spring_constant(theta)
    for atom, sign, factor in ((0, -1, ratio), (1, 1, 1.0)):
        e = np.array([sign * np.sin(theta / 2), -np.cos(theta / 2), 0.0])
        add_bond(matrix, atom, 2, e, factor * k)
    return matrix


def cluster_matrix(theta):
    """Ge-O-Ge plus three mobile back neighbours per Ge, tied to a fixed lattice."""
    matrix = unit_matrix(theta, 9)
    # top optical mode of a diamond lattice with central springs: 8k/(3M)
    k_host = 3 * MEAN_MASS * U * (TO_OMEGA * NU_HOST) ** 2 / 8
    atom = 3
    for ge, sign in ((0, -1), (1, 1)):
        for n in range(3):
            phi = np.radians(sign * 30 + 120 * n)
            e = np.array([sign / 3, np.sqrt(8) / 3 * np.cos(phi),
                          np.sqrt(8) / 3 * np.sin(phi)])
            add_bond(matrix, ge, atom, e, k_host)
            s = slice(3 * atom, 3 * atom + 3)
            matrix[s, s] += k_host * (4 / 3 * np.eye(3) - np.outer(e, e))
            atom += 1
    return matrix


# ---- counting and weights -------------------------------------------------
pairs = list(combinations_with_replacement(ISOTOPES, 2))
weight = {(a, b): ABUNDANCE[a] * ABUNDANCE[b] * (1 if a == b else 2)
          for a, b in pairs}
groups = {}
for pair in pairs:
    groups.setdefault(sum(pair), []).append(pair)
sums = sorted(groups)
polynomial = np.zeros(77)
for a, p in ABUNDANCE.items():
    polynomial[a] = p
product = np.convolve(polynomial, polynomial)
assert len(pairs) == 15 and len(sums) == 11
assert list(np.flatnonzero(product)) == sums
for s in sums:
    assert abs(product[s] - sum(weight[q] for q in groups[s])) < 1e-12
missing = [s for s in range(sums[0], sums[-1] + 1) if s not in groups]
atomic_weight = sum(ATOMIC_MASS[a] * ABUNDANCE[a] for a in ISOTOPES)
assert abs(atomic_weight - elements.MASSES[32]) < 0.03  # rounded abundances

# ---- closed forms against the Cartesian matrix ----------------------------
for angle in (np.radians(120.0), THETA):
    matrix = unit_matrix(angle)
    for a, b in pairs:
        direct = top_wavenumber(matrix, [a, b, M_O])
        assert abs(direct - nu_formula(a, b, angle)) < 1e-6
    h = 0.01
    for place in (0, 1):
        up, down = [73.0, 73.0, M_O], [73.0, 73.0, M_O]
        up[place] += h
        down[place] -= h
        derivative = (top_wavenumber(matrix, up)
                      - top_wavenumber(matrix, down)) / (2 * h)
        assert abs(derivative / (slope_formula(73.0, angle) / 2) - 1) < 1e-4
    for a, b in ((70, 74), (70, 76), (72, 76)):
        mean = (a + b) / 2
        direct = (top_wavenumber(matrix, [a, b, M_O])
                  - top_wavenumber(matrix, [mean, mean, M_O]))
        # omitted terms are of relative order (delta/M)^2
        assert abs(direct / split_formula(mean, (b - a) / 2, angle) - 1) < 0.01

free = unit_matrix(THETA)
nu_free = {q: top_wavenumber(free, [q[0], q[1], M_O]) for q in pairs}
unequal = unit_matrix(THETA, ratio=1.05)
swap_equal = (top_wavenumber(free, [70, 76, M_O])
              - top_wavenumber(free, [76, 70, M_O]))
swap_unequal = (top_wavenumber(unequal, [70, 76, M_O])
                - top_wavenumber(unequal, [76, 70, M_O]))
assert abs(swap_equal) < 1e-8 and abs(swap_unequal) > 1e-3


def spread_and_gap(nu):
    spread = max(max(nu[q] for q in groups[s]) - min(nu[q] for q in groups[s])
                 for s in sums)
    gap = min(min(nu[q] for q in groups[s]) - max(nu[q] for q in groups[t])
              for s, t in zip(sums[:-1], sums[1:]))
    return spread, gap


spread_free, gap_free = spread_and_gap(nu_free)
assert spread_free < gap_free

# ---- visible maxima after Gaussian broadening -----------------------------
positions = np.array([nu_free[q] for q in pairs])
strengths = np.array([weight[q] for q in pairs])


def count_maxima(fwhm, step):
    sigma = fwhm / np.sqrt(8 * np.log(2))
    x = np.arange(positions.min() - 1, positions.max() + 1, step)
    y = np.exp(-((x[:, None] - positions) / sigma) ** 2 / 2) @ strengths
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


widths = np.arange(1, 41) * 0.01
counts = np.array([count_maxima(w, 0.0005) for w in widths])
eleven = np.flatnonzero(counts == 11)
assert len(eleven) > 1 and np.all(np.diff(eleven) == 1)
narrow_count = count_maxima(0.002, 0.0001)
assert narrow_count == 15

# ---- neglected effects ----------------------------------------------------
host = cluster_matrix(THETA)
back = [MEAN_MASS] * 6
nu_host = {q: top_wavenumber(host, [q[0], q[1], M_O] + back) for q in pairs}
for a, b in pairs:
    swapped = top_wavenumber(host, [b, a, M_O] + back)
    assert abs(swapped - nu_host[(a, b)]) < 1e-7
spread_host, gap_host = spread_and_gap(nu_host)
assert spread_host < gap_host
spacing_host = (nu_host[(72, 72)] - nu_host[(74, 74)]) / 4
variance = sum(p * (a - MEAN_MASS) ** 2 for a, p in ABUNDANCE.items())
gradient = []
for i in range(6):
    heavy, light = list(back), list(back)
    heavy[i] += 1
    light[i] -= 1
    gradient.append((top_wavenumber(host, [73, 73, M_O] + heavy)
                     - top_wavenumber(host, [73, 73, M_O] + light)) / 2)
disorder_fwhm = np.sqrt(8 * np.log(2) * variance * np.sum(np.square(gradient)))
assert disorder_fwhm < gap_host

slope = slope_formula(73.0, THETA)
sum_error = max(max(ATOMIC_MASS[a] + ATOMIC_MASS[b] for a, b in groups[s])
                - min(ATOMIC_MASS[a] + ATOMIC_MASS[b] for a, b in groups[s])
                for s in sums)
defect_shift = abs(slope) * sum_error / 2
assert defect_shift < 0.1 * spread_free
shift_18 = (top_wavenumber(free, [73, 73, 18.0])
            - top_wavenumber(free, [73, 73, M_O]))
radius = BOND_NM * 1e-9 * np.cos(THETA / 2)
rotor = const.hbar ** 2 / (2 * M_O * U * radius ** 2)
levels = np.arange(-30, 31)


def excited_fraction(temperature):
    boltzmann = np.exp(-rotor * levels ** 2 / (const.k * temperature))
    return 1 - 1 / boltzmann.sum()


# ---- output ---------------------------------------------------------------
wave_to_uev = const.h * const.c * 100 / const.e * 1e6
print("Abundances:", ", ".join(f"{a}: {p:.3f}" for a, p in ABUNDANCE.items()))
print(f"Mean mass number {MEAN_MASS:.3f}; mean atomic mass {atomic_weight:.3f} u")
print(f"Inputs: nu {NU_REF:.0f} 1/cm, angle {np.degrees(THETA):.0f} deg, "
      f"O mass {M_O:.0f} u")
print(f"Bond spring constant {spring_constant(THETA):.1f} N/m")
print(f"Pairs {len(pairs)}, distinct sums {len(sums)}, missing sums {missing}")
print("Pair, weight (%), full-model nu (1/cm)")
for q in pairs:
    print(f"{q[0]}+{q[1]}  {100 * weight[q]:6.2f}  {nu_free[q]:.3f}")
print("Average mass (u), line weight (%), average-mass-law nu (1/cm), pairs")
for s in sums:
    members = " ".join(f"{a}+{b}" for a, b in groups[s])
    print(f"{s / 2:.1f}  {100 * product[s]:6.2f}  "
          f"{nu_formula(s / 2, s / 2, THETA):.3f}  {members}")
print(f"Slope dnu/dM at 73 u: {slope:.4f} 1/cm per u")
print(f"Half-unit spacing at 73 u: {abs(slope) / 2:.4f} 1/cm "
      f"= {abs(slope) / 2 * wave_to_uev:.1f} ueV")
for a, b in ((70, 74), (70, 76), (72, 74), (72, 76)):
    mean = (a + b) / 2
    print(f"Splitting {a}+{b} from equal pair: formula "
          f"{split_formula(mean, (b - a) / 2, THETA):.4f}, full "
          f"{nu_free[(a, b)] - nu_formula(mean, mean, THETA):.4f} 1/cm")
print(f"Largest spread in a group {spread_free:.4f} 1/cm "
      f"= {spread_free * wave_to_uev:.1f} ueV")
print(f"Smallest gap between groups {gap_free:.4f} 1/cm")
alt = np.radians(120.0)
print(f"Angle 120 deg: spacing {abs(slope_formula(73.0, alt)) / 2:.4f}, "
      f"70+76 splitting {split_formula(73.0, 3.0, alt):.4f} 1/cm")
print(f"Exactly 11 maxima for Gaussian FWHM {widths[eleven[0]]:.2f} to "
      f"{widths[eleven[-1]]:.2f} 1/cm (scan step 0.01)")
print(f"Maxima at FWHM 0.002 1/cm: {narrow_count}; at 0.05: {counts[4]}; "
      f"at 0.40: {counts[-1]}")
print(f"Swap 70,76: equal bonds {abs(swap_equal):.4f}, first bond 5% stiffer "
      f"{abs(swap_unequal):.4f} 1/cm")
print(f"Three-decimal atomic masses: first-order extra splitting up to {defect_shift:.4f} 1/cm")
print(f"Host cluster (host phonon {NU_HOST:.0f} 1/cm): "
      f"nu(73,73) {nu_host[(73, 73)]:.2f} 1/cm")
print(f"Host cluster: spacing {spacing_host:.4f}, spread {spread_host:.4f}, "
      f"gap {gap_host:.4f} 1/cm")
print(f"Back-neighbour isotope disorder: FWHM {disorder_fwhm:.5f} 1/cm")
print(f"Oxygen-18 shift {shift_18:.1f} 1/cm")
print(f"Rotor: bond {BOND_NM:.3f} nm, radius {radius * 1e9:.4f} nm, first level "
      f"{rotor / (const.h * const.c * 100):.2f} 1/cm")
print(f"Excited rotor fraction: {excited_fraction(0.5):.5f} at 0.5 K, "
      f"{excited_fraction(2.0):.3f} at 2 K")
print("PASS")
```

Running it gives:

```
Abundances: 70: 0.205, 72: 0.274, 73: 0.078, 74: 0.365, 76: 0.078
Mean mass number 72.710; mean atomic mass 72.632 u
Inputs: nu 860 1/cm, angle 140 deg, O mass 16 u
Bond spring constant 351.0 N/m
Pairs 15, distinct sums 11, missing sums [141, 151]
Pair, weight (%), full-model nu (1/cm)
70+70    4.20  861.842
70+72   11.23  861.158
70+73    3.20  860.830
70+74   14.96  860.512
70+76    3.20  859.903
72+72    7.51  860.470
72+73    4.27  860.141
72+74   20.00  859.821
72+76    4.27  859.208
73+73    0.61  859.811
73+74    5.69  859.490
73+76    1.22  858.876
74+74   13.32  859.169
74+76    5.69  858.553
76+76    0.61  857.935
Average mass (u), line weight (%), average-mass-law nu (1/cm), pairs
70.0    4.20  861.842  70+70
71.0   11.23  861.147  70+72
71.5    3.20  860.806  70+73
72.0   22.47  860.470  70+74 72+72
72.5    4.27  860.138  72+73
73.0   23.81  859.811  70+76 72+74 73+73
73.5    5.69  859.488  73+74
74.0   17.60  859.169  72+76 74+74
74.5    1.22  858.855  73+76
75.0    5.69  858.544  74+76
76.0    0.61  857.935  76+76
Slope dnu/dM at 73 u: -0.6502 1/cm per u
Half-unit spacing at 73 u: 0.3251 1/cm = 40.3 ueV
Splitting 70+74 from equal pair: formula 0.0425, full 0.0425 1/cm
Splitting 70+76 from equal pair: formula 0.0916, full 0.0918 1/cm
Splitting 72+74 from equal pair: formula 0.0102, full 0.0102 1/cm
Splitting 72+76 from equal pair: formula 0.0391, full 0.0391 1/cm
Largest spread in a group 0.0918 1/cm = 11.4 ueV
Smallest gap between groups 0.2381 1/cm
Angle 120 deg: spacing 0.3754, 70+76 splitting 0.1128 1/cm
Exactly 11 maxima for Gaussian FWHM 0.07 to 0.20 1/cm (scan step 0.01)
Maxima at FWHM 0.002 1/cm: 15; at 0.05: 12; at 0.40: 7
Swap 70,76: equal bonds 0.0000, first bond 5% stiffer 0.2500 1/cm
Three-decimal atomic masses: first-order extra splitting up to 0.0010 1/cm
Host cluster (host phonon 300 1/cm): nu(73,73) 860.86 1/cm
Host cluster: spacing 0.3385, spread 0.0980, gap 0.2455 1/cm
Back-neighbour isotope disorder: FWHM 0.00176 1/cm
Oxygen-18 shift -43.6 1/cm
Rotor: bond 0.175 nm, radius 0.0599 nm, first level 2.94 1/cm
Excited rotor fraction: 0.00042 at 0.5 K, 0.195 at 2 K
PASS
```
